\section*{Thermal Stress and Wafer Bow of an Isotropic Elastic Multilayer}

\section{What symmetry fixes}

A flat stack of bonded layers is free of stress at temperature $T_0$ and is then brought to $T=T_0+\Delta T$. Each layer is isotropic and linearly elastic. If it were alone, layer $i$ would change every length by the free strain
\begin{equation}
 e_i=\alpha_i\Delta T .
\end{equation}
The expansion coefficient $\alpha_i$ is taken as constant over the interval. The temperature is uniform, deflections are small compared with the stack thickness $H$, and the radius $R$ is much larger than $H$.

Far from the rim, no position or direction in the plane is distinguished. The strains can therefore depend on the height $z$ alone. The two in-plane normal strains must be equal, $\epsilon_{xx}=\epsilon_{yy}=\epsilon(z)$, while $\epsilon_{xy}=0$ and the shears $\epsilon_{xz},\epsilon_{yz}$, which would single out a direction, vanish.

The strain $\epsilon(z)$ integrates to $u_x=\epsilon(z)x$ and $u_y=\epsilon(z)y$. Zero shear requires $\partial u_z/\partial x=-\partial u_x/\partial z=-\epsilon'(z)x$, and likewise for $y$. With $r^2=x^2+y^2$,
\begin{equation}
 u_z=-\tfrac12\epsilon'(z)r^2+f(z),\qquad
 \epsilon_{zz}=-\tfrac12\epsilon''(z)r^2+f'(z).
\end{equation}
Since $\epsilon_{zz}$ may not depend on $r$, $\epsilon''=0$ in each layer. Bonding makes $u_x$ and $u_z$ continuous, so both $\epsilon$ and its slope are the same on the two sides of an interface. One straight line serves the whole stack:
\begin{equation}
 \epsilon(z)=\epsilon_0+\kappa z. \label{strain}
\end{equation}
Here $z$ points upward from the geometric mid-plane, and $\epsilon_0$ is the strain there. Positive $\kappa$ stretches the top more than the bottom and gives a dome. The surface is a paraboloid, which is a sphere for small slopes. Its bow, centre height minus edge height, is
\begin{equation}
 b=\kappa R^2/2 .\label{bow}
\end{equation}

Dimensions fix the rest of the form. The problem is linear in the $e_i$, and curvature is an inverse length, so $\kappa=H^{-1}\sum_i c_i e_i$, where the numbers $c_i$ depend on ratios of thicknesses and elastic constants. Force and moment balance determine them.

\section{Stress and balance}

The shear stresses vanish, so vertical equilibrium reads $\partial\sigma_{zz}/\partial z=0$. The free faces then give $\sigma_{zz}=0$ throughout. For equal in-plane stresses $\sigma$, Hooke's law is
\begin{equation}
 \epsilon-e_i=\frac{\sigma-\nu_i\sigma}{E_i},
 \qquad \epsilon_{zz}=e_i-\frac{2\nu_i\sigma}{E_i}.
\end{equation}
Thus, with tension positive,
\begin{equation}
 \sigma_i(z)=M_i(\epsilon_0+\kappa z-e_i),\qquad
 M_i=\frac{E_i}{1-\nu_i}. \label{stress}
\end{equation}
$M_i$ is the biaxial modulus. The second Hooke relation supplies $f'(z)$, so a continuous displacement exists.

Let $F_r,F_\theta$ be the radial and hoop forces per unit length. In-plane equilibrium gives $d(rF_r)/dr=F_\theta$. In plate theory the uniform solution has $F_r=F_\theta=\text{const}$, and the unloaded rim sets this constant to zero. The bending moments obey the same equation when there is no transverse load, so they vanish too:
\begin{equation}
 \int\sigma\,dz=0,\qquad \int z\sigma\,dz=0. \label{balance}
\end{equation}

\section{Two equal layers by hand}

Take two layers of equal thickness $h$ and equal modulus $M$. The lower one has free strain $0$, the upper one $\delta>0$. The mid-plane is the interface, and $z$ runs from $-h$ to $h$. Force balance is
\begin{equation}
 0=\int_{-h}^{h}M(\epsilon_0+\kappa z)\,dz-\int_0^hM\delta\,dz
 =2Mh\epsilon_0-Mh\delta,
\end{equation}
because the term odd in $z$ integrates to zero. Hence $\epsilon_0=\delta/2$. In the moment balance the $\epsilon_0$ term is odd:
\begin{equation}
 0=\tfrac23Mh^3\kappa-\tfrac12Mh^2\delta
 \quad\Rightarrow\quad \kappa=\frac{3\delta}{4h}.
\end{equation}
The upper layer wants to be larger, and the stack forms a dome. Equation~\eqref{stress} gives
\begin{align}
 \text{lower: }&\sigma=M\delta\left(\tfrac12+\tfrac{3z}{4h}\right),
 &&-\tfrac14M\delta\ \text{to}\ +\tfrac12M\delta,\\
 \text{upper: }&\sigma=M\delta\left(-\tfrac12+\tfrac{3z}{4h}\right),
 &&-\tfrac12M\delta\ \text{to}\ +\tfrac14M\delta,
\end{align}
each read from bottom to top. The mean stresses are $+M\delta/8$ and $-M\delta/8$, so the forces cancel. The upper layer is compressed on average, yet its free face is in tension: bending has reversed the sign inside one layer. A single stress value per layer would miss this.

\section{Any number of layers}

Inserting \eqref{stress} into \eqref{balance} and moving the free-strain terms to the right gives
\begin{equation}
 \begin{pmatrix}A&B\\B&D\end{pmatrix}
 \begin{pmatrix}\epsilon_0\\\kappa\end{pmatrix}
 =\begin{pmatrix}N\\Q\end{pmatrix}. \label{system}
\end{equation}
If $z_{i-1}$ and $z_i$ bound layer $i$, let $h_i=z_i-z_{i-1}$ and $m_i=(z_i+z_{i-1})/2$. Putting $z=m_i+s$ with $-h_i/2<s<h_i/2$, the terms odd in $s$ drop out, and
\begin{equation}
 \int dz=h_i,\quad \int z\,dz=h_im_i,\quad
 \int z^2dz=h_i\left(m_i^2+\frac{h_i^2}{12}\right).
\end{equation}
Therefore
\begin{align}
 A&=\sum_iM_ih_i, & B&=\sum_iM_ih_im_i,\nonumber\\
 D&=\sum_iM_ih_i\left(m_i^2+\frac{h_i^2}{12}\right), &&\nonumber\\
 N&=\sum_iM_ih_ie_i, & Q&=\sum_iM_ih_im_ie_i. \label{sums}
\end{align}

To eliminate $\epsilon_0$, multiply the second row of \eqref{system} by $A$ and subtract $B$ times the first. To eliminate $\kappa$, multiply the first row by $D$ and subtract $B$ times the second:
\begin{equation}
 \kappa=\frac{AQ-BN}{AD-B^2},\qquad
 \epsilon_0=\frac{DN-BQ}{AD-B^2}. \label{solution}
\end{equation}
The denominator cannot vanish. Expanding the square below gives $AD/2+AD/2-B^2$:
\begin{equation}
 AD-B^2=\frac12\iint M(z)M(z')(z-z')^2\,dz\,dz'>0
\end{equation}
for positive moduli.

The algorithm is as follows.
\begin{enumerate}
 \item Set $z_0=-H/2$ and $z_i=z_{i-1}+h_i$, and compute $m_i$, $M_i$, $e_i$.
 \item Accumulate the five sums \eqref{sums}.
 \item Solve for $\epsilon_0$ and $\kappa$ with \eqref{solution}.
 \item Evaluate \eqref{stress} at $z_{i-1}$ and $z_i$, using the data of layer $i$, and join the two values by a straight line. At an interface evaluate both sides, since the stress may jump.
\end{enumerate}

The choice of origin does not affect the physics. If $\bar z=z+c$, then $\epsilon_0+\kappa z=(\epsilon_0-\kappa c)+\kappa\bar z$: the reference strain changes, while $\kappa$ and the stresses do not. Adding the same free strain to every layer adds it to $\epsilon_0$ and again leaves stress and curvature alone. If moduli and free strains are both symmetric about the mid-plane, $B=Q=0$ and $\kappa=0$. Such a stack stays flat, though its layers may be stressed.

\section{One film, and the Stoney limit}

For a film ($f$) on a substrate ($s$), put the origin at the interface and subtract $e_s$ from both free strains. Define $\eta=h_f/h_s$, $q=M_f/M_s$ and $\Delta e=e_f-e_s$. The sums become
\begin{align}
 A&=M_sh_s(1+q\eta), & B&=\tfrac12M_sh_s^2(q\eta^2-1),\nonumber\\
 D&=\tfrac13M_sh_s^3(1+q\eta^3), & N&=q\eta M_sh_s\Delta e,\nonumber\\
 Q&=\tfrac12q\eta^2M_sh_s^2\Delta e. &&
\end{align}
The numerator of $\kappa$ is
\begin{align}
 AQ-BN&=\tfrac12q\eta M_s^2h_s^3\Delta e
 \left[\eta(1+q\eta)-(q\eta^2-1)\right]\nonumber\\
 &=\tfrac12q\eta(1+\eta)M_s^2h_s^3\Delta e,
\end{align}
and the denominator is
\begin{align}
 AD-B^2&=\frac{M_s^2h_s^4}{12}
 \left[4(1+q\eta)(1+q\eta^3)-3(1-q\eta^2)^2\right]\nonumber\\
 &=\frac{M_s^2h_s^4}{12}\,P,\nonumber\\
 P&=1+4q\eta+6q\eta^2+4q\eta^3+q^2\eta^4.
\end{align}
Hence
\begin{equation}
 \kappa=\frac{6q\eta(1+\eta)\Delta e}{h_sP}
 =\frac{6q\eta\Delta e}{h_s}\left[1+(1-4q)\eta+O(\eta^2)\right].
 \label{bilayer}
\end{equation}
The leading term is the Stoney result. In terms of the mismatch stress $\sigma_m=-M_f\Delta e$, which the film would carry on a rigid substrate, it reads $\kappa=-6\sigma_mh_f/(M_sh_s^2)$. A tensile film on top makes a bowl. For $q=\eta=1$, \eqref{bilayer} returns the hand result $3\Delta e/(4h)$, whereas Stoney's formula gives $6\Delta e/h$, eight times too much.

For several thin films, measure free strains from that of the substrate and put the origin at the substrate's middle. To leading order in film thickness, $D=M_sh_s^3/12$ and $Q=(h_s/2)\sum M_ih_i\Delta e_i$. Both $B$ and $N$ are of first order, so $BN$ and $B^2$ are of second order and, to first order, $\kappa=Q/D$. The film forces add:
\begin{equation}
 \kappa\simeq-\frac{6}{M_sh_s^2}\sum_{\rm films}\sigma_{m,i}h_i .
 \label{stoney}
\end{equation}

\section{Copper and oxide on a silicon wafer}

A 200 mm (001) silicon wafer, 725 $\mu$m thick, carries 1 $\mu$m of SiO$_2$ and then 5 $\mu$m of copper. The stack is assumed stress-free at 75 $^\circ$C and is used at 25 $^\circ$C, so $\Delta T=-50$ K. The rough material data are:

\begin{center}
\begin{tabular}{lcccc}
 & $E$ (GPa) & $\nu$ & $M$ (GPa) & $e$ (ppm)\\
Si & 130 & 0.28 & 180.56 & $-130$\\
SiO$_2$ & 70 & 0.17 & 84.34 & $-25$\\
Cu & 125 & 0.34 & 189.39 & $-850$
\end{tabular}
\end{center}

The interfaces lie at $-365.5$, $359.5$, $360.5$ and $365.5$ $\mu$m, and the layer centres at $-3$, $360$ and $363$ $\mu$m. In the order Si, SiO$_2$, Cu,
\begin{align}
 A&=(130.9+0.084+0.947)\times10^6=1.319\times10^8\ {\rm N/m},\nonumber\\
 B&=-392.7+30.4+343.7=-18.6\ {\rm N},\nonumber\\
 D&=5.735+0.011+0.125=5.871\ {\rm N\,m},\nonumber\\
 N&=-17017-2-805=-17824\ {\rm N/m},\nonumber\\
 Q&=0.0511-0.0008-0.2922=-0.2419\ {\rm N}.
\end{align}
With $AD-B^2=7.745\times10^8\ {\rm N^2}$, equation~\eqref{solution} gives $\epsilon_0=-135.1$ ppm and $\kappa=-0.0416\ {\rm m^{-1}}$, a radius of curvature of 24 m. The bow \eqref{bow} is $-0.0416\times(0.100)^2/2$ m, or $-208$ $\mu$m: a bowl.

At the centre of the copper, $\kappa z=-15.1$ ppm, so
\begin{equation}
 \sigma_{\rm Cu}=189.39\ {\rm GPa}\times(-135.1-15.1+850)\times10^{-6}
 =132.5\ {\rm MPa}.
\end{equation}
The variation across the copper is only about 0.04 MPa. The oxide carries $-10.6$ MPa. Silicon goes from $+1.83$ MPa at the bottom to $-3.62$ MPa at the top. Its mean, $-0.90$ MPa, times 725 $\mu$m is $-652$ N/m, which balances the film force $132.5\times5-10.6\times1\simeq652$ N/m.

The silicon profile has a simple thin-film form. A film force $F$ per unit length at its top face loads the substrate with force $-F$ and moment $-Fh_s/2$. With $\zeta$ measured from the substrate's middle,
\begin{equation}
 \sigma_s=-\frac{F}{h_s}-\frac{12}{h_s^3}\frac{Fh_s}{2}\zeta
 =-\frac{F}{h_s}\left(1+\frac{6\zeta}{h_s}\right).
\end{equation}
This is $-4F/h_s$ at the top, $+2F/h_s$ at the bottom, and zero one third of the way up, at 242 $\mu$m. The full solution puts the zero at 243 $\mu$m.

The mismatch stresses are 136.4 MPa for copper and $-8.9$ MPa for oxide. Equation~\eqref{stoney} then gives a bow of $-213$ $\mu$m, 2.2\% larger in magnitude than the full result. The first correction in \eqref{bilayer}, applied to copper alone with $\eta=5/725$ and $q=1.05$, is $-2.2\%$, of the same size as this difference. It leaves out the oxide's effect on the lever arm and on the stiffness.

\section{Where the model stops}

\textbf{The rim.} The solution cancels force and moment at the edge, but not the stress at each height. This was tested on discs solved by finite elements in full axisymmetric elasticity with a free rim. Their three layers had thicknesses $0.5,0.2,0.3$ in units of $H$, relative Young's moduli $1,0.3,2$, Poisson ratios $0.20,0.35,0.30$ and free strains $0,1,0.5$ in units of $10^{-3}$. The curvature differed from \eqref{solution} by 0.014\% at $R/H=10$ and by 0.0035\% at $R/H=40$, a fall consistent with $H/R$. At $R/H=40$ the stress error, relative to the largest predicted stress, was below 0.02\% more than $3H$ from the rim but reached 114\% within that distance. The latter figure is the largest at the sampled points of one mesh and depends on that mesh, so it is not a property of the disc. It shows only that the error there is as large as the stress itself. Edge stresses, which matter for delamination, need a separate calculation.

\textbf{Large deflection.} A flat disc cannot become a spherical cap by bending alone. Its circles must stretch by strains of order $\kappa^2R^2$, to be compared with bending strains of order $\kappa H$. The ratio is $\kappa R^2/H=2b/H$, so the bow must be small compared with the thickness. Here $|b|/H=0.28$. Minimizing the large-deflection plate energy, with the shape free to depart from a sphere but kept axisymmetric, gives $-204$ $\mu$m, a reduction of 2.1\%. With all mismatches reduced a thousandfold, the same minimization agreed with \eqref{solution} to better than one part in $10^6$.

\textbf{Gravity.} Let a wafer rest on its rim under weight per area $p$, with flexural rigidity $K=Eh_s^3/[12(1-\nu^2)]$. Its downward deflection is $s=pr^4/(64K)+cr^2+s_0$, since $K\nabla^4s=p$. Zero radial moment at the rim, $s''+\nu s'/r=0$, gives $c=-pR^2(3+\nu)/[32K(1+\nu)]$. With $s(R)=0$,
\begin{equation}
 s_0=\frac{pR^4}{64K}\left[\frac{2(3+\nu)}{1+\nu}-1\right]
 =\frac{pR^4}{64K}\,\frac{5+\nu}{1+\nu}.
\end{equation}
For the silicon alone, with density 2330 kg/m$^3$, this is 24 $\mu$m, or 11\% of the thermal bow. This is the linear sag of a flat plate. With the films facing up, gravity deepens the bowl by slightly less, because the curved wafer is stiffer.

\textbf{Crystal texture.} For a cubic crystal with a (001) surface, $\sigma_{zz}=0$ gives $\epsilon_{zz}=-2C_{12}\epsilon/C_{11}$, hence $M=C_{11}+C_{12}-2C_{12}^2/C_{11}$. Fourfold symmetry makes the response to equal biaxial strain the same in every in-plane direction. Rough silicon constants $C_{11},C_{12},C_{44}=166,64,80$ GPa give 180.65 GPa, so the isotropic value used above is adequate for the linear thermal bow of this wafer. The gravity sag also depends on the other in-plane elastic constants; with the cubic ones it is about 2\% smaller. Copper is different. With rough constants $168,121,75$ GPa, a fully (001)-oriented film has $M=115$ GPa, and a fully (111)-oriented one has 260 GPa. With thicknesses and free strains held fixed, the bow becomes $-126$ or $-284$ $\mu$m, changes of $-39\%$ and $+36\%$ in magnitude.

\textbf{Growth stress.} A stress $\sigma_g$ that layer $i$ would carry at $T_0$ on a flat, unstrained substrate enters as an extra free strain $-\sigma_g/M_i$. The released stack is then already bowed before cooling. An assumed $-100$ MPa in the oxide changes the bow to $-177$ $\mu$m, 15\% less in magnitude.

\textbf{The real wafer.} The wafer dimensions are standard. Five micrometres of unpatterned copper is thick compared with fine interconnect and closer to redistribution or power metallization. The stress-free temperature is an assumed value, not a measured one. If the copper is annealed well above 75 $^\circ$C, its stress also depends on creep and plastic flow. In the linear model everything scales with $\Delta T$: a 10 K error in $T_0$ moves the bow by 20\%, and cooling through 100 K would give 265 MPa. That exceeds a rough flow stress of 200 MPa, so the elastic result would no longer apply. For the 50 K step the isotropic film stays below this value. The (111) film reaches 180 MPa, but that cannot be set directly against the same number, because the stress at which slip starts depends on texture: under equal biaxial stress the largest Schmid factor is 0.27 for (111) and 0.41 for (001), giving resolved shear stresses of 49 and 33 MPa. The flow stress is itself an assumed value that depends on grain size, thickness and anneal, and a softer film could yield within the 50 K step.

\section*{Table of computed values}
\begin{verbatim}
INPUT (rough typical material data)
Si: h=725 um, E=130 GPa, nu=0.28
  alpha=2.6 ppm/K, M=180.56 GPa, e=-130.0 ppm
SiO2: h=1 um, E=70 GPa, nu=0.17
  alpha=0.5 ppm/K, M=84.34 GPa, e=-25.0 ppm
Cu: h=5 um, E=125 GPa, nu=0.34
  alpha=17.0 ppm/K, M=189.39 GPa, e=-850.0 ppm
Stress-free / use temperature: 75 / 25 C
Wafer radius: 100 mm; stack H: 731 um
Interface heights (um): -365.5 359.5 360.5 365.5
SYSTEM AND SOLUTION
A = 1.319341e+08 N/m
B = -1.859689e+01 N
D = 5.870706e+00 N m
N = -1.782439e+04 N/m
Q = -2.418945e-01 N
AD-B^2 = 7.745459e+08 N^2
Mid-plane strain eps0 = -135.107 ppm
Curvature kappa = -0.041632 1/m
Radius of curvature = 24.02 m
Bow, centre minus edge = -208.16 um
Si stress bottom, top = 1.825, -3.624 MPa
SiO2 stress bottom, top = -10.548, -10.552 MPa
Cu stress bottom, top = 132.554, 132.515 MPa
Zero stress in Si: 242.8 um above its bottom
Mismatch stress SiO2, Cu = -8.86, 136.36 MPa
Stoney bow = -212.73 um
Stoney excess over full result = 2.20 %
Equal-layer bilayer: Stoney/full = 8.00
FULL-ELASTICITY TEST, thick trilayer
Predicted kappa*H = 7.247196e-04
R/H=10: curvature difference = 0.0141 %
R/H=40: curvature difference = 0.0035 %
R/H=40: stress error beyond 3H from rim = 0.0161 %
R/H=40: largest stress error within 3H of rim = 114 %
NEGLECTED EFFECTS
Large-deflection bow = -203.79 um (-2.10 %)
Gravity sag on rim support = 23.8 um
Si (001) biaxial modulus from cubic constants = 180.65 GPa
Cu (001): M=114.7 GPa, bow=-126.4 um, stress=81.2 MPa
Cu (111): M=259.9 GPa, bow=-283.6 um, stress=179.9 MPa
Bow with -100 MPa oxide growth stress = -177.5 um
Cu mean stress / rough flow stress = 132.5 / 200 MPa
\end{verbatim}
